\section*{Three cRPA schemes for entangled bands compared on a two-orbital chain, part 2}

The constrained random-phase approximation splits the static polarization as $P=P_d+P_r$, where $P_d$ is the screening inside a correlated orbital $d$. Then $W=(1-vP)^{-1}v$ and $U=(1-vP_r)^{-1}v$. Disentanglement (dis), weighting (w) and projection (p) are compared, in SI units with two equivalent spins, $\beta=1/k_BT$, $f(E)=1/(e^{\beta(E-\mu)}+1)$ and $\langle\cdot\rangle=N^{-1}\sum_k$.

A chain of $N$ cells, spacing $a$ and filling $n$ has orbitals $\phi_d\propto(2z^2-x^2-y^2)e^{-\alpha_dr^2}$ and $\phi_s\propto e^{-\alpha_sr^2}$. $H$ has levels $\epsilon_d=2t_d\cos ka$, $\epsilon_s=-2t_s\cos ka$, crossing at $k_ca=\pi/2$, $\epsilon_c=0$, and hybridization $V$. With $\Delta=\epsilon_d-\epsilon_s$, $E=\sqrt{\Delta^2+4V^2}$, $\sin2\varphi=2V/E$, the bands $E_\pm=\tfrac12(\epsilon_d+\epsilon_s)\pm\tfrac12E$ have eigenvectors $(c_d,c_s)$ and $d$ weight $p=c_d^2$:
\begin{equation}
p_\pm=\tfrac12(1\pm\Delta/E),\qquad p_++p_-=1,\qquad p(1-p)=\tfrac14\sin^22\varphi=V^2/E^2 .
\label{p}
\end{equation}
Channels 1, 2, 3 are $\phi_d^2,\phi_s^2,\phi_d\phi_s$, with transforms $\tilde\rho_a$ and charges $u=(1,1,0)$. With $t=k_\perp^2$, reciprocal vectors $G$ and background constant $\varepsilon_b$,
\begin{equation}
v_{ab}(q)=K\sum_G\int_0^\infty\!dt\,\frac{\tilde\rho_a\tilde\rho_b}{t+(q+G)^2}\bigg|_{k_z=q+G},\qquad K=\frac{e^2}{4\pi\varepsilon_0\varepsilon_ba}.
\label{v}
\end{equation}
\begin{equation}
v(q)=v_0(q)+L\,uu^T,\qquad L=-2K\ln qa,\qquad v_0\ \text{finite as } q\to0 .
\label{log}
\end{equation}
Primes mark $k+q$. With $F(E,E')=(f-f')/(E-E')$ and $M=(c_dc_d',c_sc_s',c_dc_s'+c_sc_d')$, $P=\frac2N\sum F\,MM^T$.

Disentanglement uses $\tilde H={\rm diag}(\epsilon_d,\epsilon_s)$, with refitted $\tilde\mu$, $s$ filling $n_s$, polarization ${\rm diag}(\chi_{dd},\chi_{ss},\chi_{ds})$ and full interaction $\tilde W$; $P_r^{\rm dis}={\rm diag}(0,\chi_{ss},\chi_{ds})$. With $r=\{2,3\}$, $\chi={\rm diag}(\chi_{ss},\chi_{ds})$,
\begin{equation}
U^{\rm dis}_{11}=v_{11}-v_{1r}\left(v_{rr}+|\chi|^{-1}\right)^{-1}v_{r1}.
\label{dis}
\end{equation}
Weighting uses $P_r^{\rm w}=\frac2N\sum(1-pp')F\,MM^T$. The projector $\Pi$ on $d$ gives $P_r^{\rm p}$, which is $P$ with element 11 set to zero. With $b=(P_{12},P_{13})^T$, $A=v^{-1}$,
\begin{equation}
1/U^{\rm p}_{11}=A_{11}-(A_{r1}-b)^T(A_{rr}-P_{rr})^{-1}(A_{r1}-b).
\label{schur}
\end{equation}
Also $U^{\rm p}_{11}=W_{11}/S$, $S=1+P_{11}W_{11}$. The projector is stable ($U>0$) exactly when $S>0$; a simple zero of $S$ is a pole of $U(q)$.

General bounds, as matrix inequalities, are $\tilde W\le U^{\rm dis}\le v$ and $W\le U^{\rm w}\le v$. On-site values are $q$ averages, $U_{\rm loc}=N^{-1}\sum_qU_{11}(q)$.

\section{Limits}

\paragraph{Small hybridization.} At $V=0$, $p\in\{0,1\}$, $H=\tilde H$ and $b=0$, so all schemes give ${\rm diag}(0,\chi_{ss},\chi_{ds})$. The change $V\to-V$ equals $s\to-s$, which flips $M_3$ only: $P_{13},P_{23}$ are odd in $V$, while the other elements and $\mu$ are even. At $T>0$ the full $P$ is analytic in $V$. For example, Eq.~(\ref{p}) gives $\sum_\pm p\,h(E_\pm)=\tfrac12(h_++h_-)+\Delta(h_+-h_-)/2E$ for analytic $h$, and both terms are regular functions of $E^2$. So $U^{\rm p}(q)$ is analytic in $V$ wherever $S\ne0$, with a term odd in $V$ through $P_{13}$ and $P_{23}$ and an even part that starts at $V^2$. An extra weight spoils this: $\sum p^2h$ contains $\Delta^2(h_++h_-)/4E^2$, with poles at $\Delta=\pm2iV$ that pinch the real axis as $V\to0$.

Let $q$ be far from $0$ and $2k_c$, and let $F$ vary slowly over the mixing region. With $k$ near a crossing, the primed state is pure up to $O(V^2)$ in $p'$; an $s$-like one has $p'=O(V^2)$ and drops out, and a $d$-like one has $p'=1$. Then $\sum_n(1-p)pF\simeq2V^2F/E^2$. With $\theta=ka$, $\Delta\simeq\mp\kappa\,\delta\theta$, $\kappa=2(t_s+t_d)$, and $\int d\theta/(\kappa^2\theta^2+4V^2)=\pi/(2\kappa|V|)$,
\begin{equation}
\int\frac{d\theta}{2\pi}\frac{2V^2}{E^2}=\frac{|V|}{2\kappa}.
\end{equation}
Four regions contribute. With $F_\pm=F(\epsilon_c,\epsilon_d(k_c\pm q))$ and $\epsilon_d$ even in $k$, $k=k_c$ gives $F_+$, $k=-k_c$ gives $F_-$, $k+q=k_c$ gives $F_-$ and $k+q=-k_c$ gives $F_+$. With spin,
\begin{equation}
P^{\rm w}_{r,11}\simeq2\cdot\frac{|V|}{2\kappa}\cdot2(F_++F_-)=C|V|,\qquad C=\frac{F_++F_-}{t_s+t_d}.
\end{equation}
In channel 3 the same transitions have $M_3^2=c_s^2=1-p$, so $P_{d,33}=C|V|$, and since $P_{33}$ has no linear term, $\delta P_{r,33}=-C|V|$. Elements 22 and 12 are $O(V^2)$: the first carries $p'c_s'^2$, and the second carries $c_s'=O(V)$ times $\sum_np\,c_dc_s=(V/E)(p_+-p_-)=V\Delta/E^2$, using $c_dc_s=\pm V/E$ for $E_\pm$. This is odd about the crossing, so its integral tends to $V$ times a finite principal value, with no $\ln|V|$. The same sum makes the odd element 13 of order $V$. Varying $U^{-1}=v^{-1}-P_r$ gives $\delta U=U\,\delta P_r\,U$, and averaging over $\pm V$ removes the odd elements:
\begin{equation}
\delta U^{\rm w}_{11}\big|_{\rm even}=(U_{11}^2-U_{13}^2)\,C|V|+O(V^2).
\label{cusp}
\end{equation}
Weighting has a cusp at $V=0$ even if the crossing lies away from the Fermi level, provided $F_+$ or $F_-$ is appreciable.

\paragraph{Long wavelengths.} The combination $u\cdot M=c_dc_d'+c_sc_s'$ is the overlap of the two eigenvectors and tends to $\delta_{nm}$ as $q\to0$. Hence $u^TPu=2\langle\sum_n\partial_Ef\rangle=-\partial n/\partial\mu$. For $g=u^TP_ru$ at $q\to0$,
\begin{align}
g^{\rm dis}&=\chi_{ss}(0)=-\partial n_s/\partial\tilde\mu,\\
g^{\rm w}&=-2\Big\langle\sum_n(1-p^2)(-\partial_Ef)\Big\rangle,\\
g^{\rm p}&=u^TPu-P_{11}=g^{\rm w}+4\langle V^2(f_--f_+)/E^3\rangle .
\end{align}
In the last line $P_{11}(0)$ has the intraband part $-2\langle\sum p^2(-\partial_Ef)\rangle$ and two interband terms, each with $M_1^2=p_+p_-=V^2/E^2$ and $F=-(f_--f_+)/E$. Interband transitions move charge between $d$ and $s$ with no net charge; removing their $dd$ part alone leaves a positive net response.

If $g^{\rm p}>0$ the projector must fail at small $q$. On the plane orthogonal to $u$, $v_0=v$ stays positive as $q\to0$, so $B=v_0+L_0uu^T>0$ for some finite $L_0$ (on the unit sphere $v_0$ is positive near that plane and bounded elsewhere, where $L_0(u\cdot x)^2$ dominates). With $\lambda=L-L_0$ and $\sigma=u^TB^{-1}u$, one verifies $(B+\lambda uu^T)B^{-1}u=(1+\lambda\sigma)u$, so $u^Tv^{-1}u=\sigma/(1+\lambda\sigma)<1/\lambda\to0$. Then $u^T(v^{-1}-P_r)u\to-g^{\rm p}<0$. The condition is sufficient, not necessary.

At $n=2$ and $V\ne0$ the model is an insulator. With $c=\cos ka$, $A_0=t_s-t_d$, $B_0=t_s+t_d$, $E_+=-A_0c+\sqrt{B_0^2c^2+V^2}$. Setting the derivative to zero gives $\sqrt{\cdots}=B_0^2c/A_0$, so $c^2=A_0^2V^2/[B_0^2(B_0^2-A_0^2)]$ and $E_+^{\min}=V\sqrt{B_0^2-A_0^2}/B_0$ for $V>0$, if $c\le1$. Since $E_-(c)=-E_+(-c)$ and $B_0^2-A_0^2=4t_st_d$, the gap is $4V\sqrt{t_st_d}/(t_s+t_d)$. For $k_BT$ far below the gap, $g^{\rm w}\to0$ correctly, $g^{\rm p}>0$, and $g^{\rm dis}<0$ describes a metal that the true bands do not contain.

\section{Algorithm, cost and stability}

\begin{verbatim}
mu  <- root of n(mu; H)  = n ;  mu0 <- root of n(mu; Htilde) = n
for q in graded quadrature on (0, pi/a), weights w summing to 1:
  v <- Coulomb matrix
  for k, n, m: M, F, p, p'
     P += (2/N) F M M^T ;  Pd_w += (2/N) p p' F M M^T
  Pr_dis <- diag(0, chi_ss, chi_ds) at mu0
  Pr_w <- P - Pd_w ;  Pr_p <- P with element 11 set to zero
  solve (1 - v P) W = v ;  solve (1 - v Pr) U = v per scheme
  S <- 1 + P11 W11 ;  if S <= 0: mark projector invalid
  Uloc += w U11
\end{verbatim}

With $N_b$ bands and $N_p$ products, the sums cost $N_qN_kN_b^2N_p^2$ and the solves $N_qN_p^3$. Weighting adds one accumulation, disentanglement a second band structure and polarization, and the projector here nothing.

The quotient $F$ loses digits when $E\approx E'$. With $f=\tfrac12(1-\tanh\xi)$, $\xi=\beta(E-\mu)/2$, and $\tanh\xi-\tanh\xi'=\sinh(\xi-\xi')/\cosh\xi\cosh\xi'$,
\begin{equation}
F=-\frac\beta4\,\frac{\sinh(\xi-\xi')/(\xi-\xi')}{\cosh\xi\cosh\xi'} ,
\end{equation}
which has no cancellation. In double precision the hyperbolic functions overflow once $|\xi-\xi'|$ exceeds about 710 (for example at 10~K for levels 3.5~eV apart); for such well-separated levels the plain quotient is accurate and should be used. In Eq.~(\ref{v}) the substitution $t=(q+G)^2(e^s-1)$ turns $dt/(t+(q+G)^2)$ into $ds$ and makes the integrand smooth. The logarithm (\ref{log}) is handled with geometrically shrinking $q$ panels. A uniform $k$ grid converges as $e^{-N_k\eta}$, with $\eta$ the distance in $ka$ of the nearest pole from the real axis. Fermi poles give $\eta\approx\pi k_BT/|dE/d(ka)|$; weighting adds $\eta\approx|V|/(t_s+t_d)$ from $\Delta=\pm2iV$, so a weak avoided crossing needs a finer grid than $P$ does. At an exact degeneracy $p_n$ depends on the basis the eigensolver returns, and $\Pi$ must be diagonalized within the degenerate space; the other two schemes do not have this ambiguity. For the projector, $S$ must be monitored: a finite grid steps over a pole and returns a finite, grid-dependent sum.

\section{Worked example}

The chosen model inputs are $a=2.50\times10^{-10}$~m, $t_s=2.4033\times10^{-19}$~J (1.5~eV), $t_d=4.8065\times10^{-20}$~J (0.3~eV), $\alpha_d=3.0\times10^{20}$~m$^{-2}$, $\alpha_s=4.0\times10^{19}$~m$^{-2}$, $\varepsilon_b=4$, $T=300$~K. Then $K=2.3071\times10^{-19}$~J, $k_BT=4.1419\times10^{-21}$~J and the on-site bare $v_{11}=7.6827\times10^{-19}$~J (4.80~eV). Values were computed numerically by the algorithm above. Independently, $v(q)$ was reproduced from real-space Gaussian integrals, $P$ and the disentangled response from finite fields on a ring, the weighted and projected $P_d$ from real-space ring eigenstates, and $W$ from a self-consistent Hartree calculation.

\paragraph{One wave vector.} Take $n=1.4$, $V=8.0109\times10^{-20}$~J (0.5~eV), $qa=1.2$; $\mu=-8.8672\times10^{-20}$~J and $\tilde\mu=-6.8445\times10^{-20}$~J. Below, $v$ is in $10^{-19}$~J and polarizations are in $10^{18}$~J$^{-1}$.

\begin{center}
\begin{tabular}{lrrrr}
 & $v$ & $P$ & $P_r^{\rm dis}$ & $P_r^{\rm w}$\\
11 & 7.2042 & $-19.4596$ & 0 & $-3.3117$\\
22 & 3.5127 & $-1.6119$ & $-1.5208$ & $-1.5397$\\
33 & 0.3661 & $-12.2624$ & $-10.0454$ & $-7.8473$\\
12 & 4.5113 & $-0.6819$ & 0 & $-0.0941$\\
13 & 0.4003 & 9.1915 & 0 & 2.5249\\
23 & 0.0328 & 1.0917 & 0 & 0.6364
\end{tabular}
\end{center}

The true $W_{11}$ is $5.3198\times10^{-20}$~J. In Eq.~(\ref{dis}), in $10^{-19}$~J, the diagonal of $v_{rr}+|\chi|^{-1}$ is $3.5127+6.5755=10.0882$ and $0.3661+0.9955=1.3616$, with determinant $10.0882\times1.3616-0.0328^2=13.735$. The quadratic form is $(4.5113^2\times1.3616-2\times4.5113\times0.4003\times0.0328+0.4003^2\times10.0882)/13.735=2.1266$, so $U_{11}^{\rm dis}=7.2042-2.1266=5.0776$ (3.17~eV). With $\chi_{dd}=-14.0805\times10^{18}$~J$^{-1}$, rescreening gives $5.0776/(1+7.1495)=0.62305$, which is $\tilde W_{11}$ and not $W_{11}$.

Weighting gives $U_{11}=2.0730\times10^{-19}$~J (1.29~eV). With $P_{d,11}=-19.4596+3.3117=-16.1479$, the $d$-only rescreening is $2.0730/(1+3.3475)=0.47683$ in $10^{-19}$~J, below $W_{11}$.

For the projector, $S=1-19.4596\times0.053198=-0.0352$ and $U_{11}=5.3198\times10^{-20}/(-0.0352)=-1.51\times10^{-18}$~J ($-9.43$~eV). The scheme fails in this metal although $g^{\rm p}=-2.534\times10^{18}$~J$^{-1}$ is negative. The cause is channel 3. The $(1,3)$ block of $P_r^{\rm p}$ has the eigenvalue $-6.1312+\sqrt{6.1312^2+9.1915^2}=4.918$, nearly the full positive eigenvalue 4.9187. Inverting the tabulated $v$ gives, in $10^{18}$~J$^{-1}$, $A_{11}=9.44$, $A_{12}=-12.03$, $A_{13}=-9.24$, $A_{22}=18.19$, $A_{23}=11.53$, $A_{33}=36.39$. Eq.~(\ref{schur}) then reads $1/U^{\rm p}_{11}=9.44-10.10=-0.66$; setting $P_{13}=0$ lowers the subtraction to $6.75$ and makes the result positive. The sign of $V$ matters, because $P_{13}$ enters as $A_{13}-P_{13}$: for $V=-0.5$~eV, $P_{13}$ and $P_{23}$ change sign, the subtraction is $7.78$ and $1/U^{\rm p}_{11}\approx+1.7$, so the projector is stable at this $q$ although the eigenvalues of $P_r^{\rm p}$ are unchanged.

The small-$V$ law at this $q$ uses $F_+=-1.1094\times10^{19}$~J$^{-1}$ and a negligible $F_-=-7.4\times10^{11}$~J$^{-1}$ (both states empty). Then $C=-1.1094\times10^{19}/2.8840\times10^{-19}=-3.847\times10^{37}$~J$^{-2}$. With $U_{11}=5.0776\times10^{-19}$~J and $U_{13}=2.8197\times10^{-20}$~J at $V=0$, the slope in Eq.~(\ref{cusp}) is $(2.5782-0.0080)\times10^{-37}\,C=-9.887$; extrapolated direct evaluation gives $-9.8872$. Halving $V$ divides the even projector shift by 4.0001.

\paragraph{On-site values at $n=1.4$,} in $10^{-19}$~J. Here $\min S$ is the smallest value on the quadrature nodes; for $V=0$ and $0.10$~eV, $S$ still falls as $q\to0$, only logarithmically, and its limits are $0.1016$ and $0.0920$, about 0.004 and 0.003 below the tabulated values:

\begin{center}
\begin{tabular}{lccccc}
$V$ (eV) & $W$ & $U^{\rm dis}$ & $U^{\rm w}$ & $U^{\rm p}$ & $\min S$\\
0 & 0.8397 & 4.8110 & 4.8110 & 4.8110 & 0.1055\\
0.10 & 0.8456 & 4.8110 & 4.2505 & 5.2965 & 0.0954\\
0.25 & 0.8442 & 4.8110 & 3.4270 & 7.0370 & 0.0558\\
0.50 & 0.8335 & 4.8110 & 2.4831 & none & $-0.0801$
\end{tabular}
\end{center}

For these $V>0$, $W$ moves by about one per cent, while $U^{\rm w}$ halves and $U^{\rm p}$ rises from 3.00 to 4.39~eV and then ceases to exist. The margin is thin from the start: $S=W_{11}/U^{\rm p}_{11}$ is small whenever the $d$ band dominates the screening, so an increase of 11 to 12 per cent in $|P_{11}|W_{11}$ reverses its sign. At $V=0.5$~eV one quadrature node gives $U^{\rm p}_{11}/v_{11}\approx4200$, which only measures that node's closeness to a pole. The order $U^{\rm w}<U^{\rm dis}<U^{\rm p}$ belongs to this example, and the table holds for $V>0$ only, since $W$, $U^{\rm w}$ and $U^{\rm p}$ are not even in $V$. For $V=-0.10$, $-0.25$ and $-0.50$~eV, $W$ is $0.8276$, $0.8004$, $0.7510$, $U^{\rm w}$ is $4.0059$, $3.0683$, $2.1501$, and $U^{\rm p}$ exists in all three cases, with values $4.5235$, $4.3259$, $4.7506$ below $U^{\rm dis}$ ($\min S=0.0653$ at $-0.50$~eV). Only the bounds derived above are general.

\paragraph{Insulator, $n=2$, $V=0.5$~eV.} The gap is $1.1942\times10^{-19}$~J (0.745~eV). In $10^{18}$~J$^{-1}$, $\partial n/\partial\mu=0.00004$, $g^{\rm dis}=-1.325$, $g^{\rm w}=-0.00001$ and $g^{\rm p}=+1.149$. At $qa=10^{-4}$, $u^Tv^{-1}u=0.219<1.149$, and $S=-4.70$. Near the zone boundary $S=0.145$, with one pole at $qa=0.3985$, $q=1.594\times10^9$~m$^{-1}$. The on-site values $U^{\rm dis}=4.8250\times10^{-19}$~J and $U^{\rm w}=4.6474\times10^{-19}$~J are close through a cancellation. The logarithm that weighting leaves unscreened is integrable and makes $U^{\rm w}_{11}(q)$ exceed the finite $U^{\rm dis}_{11}(q)$ as $q\to0$; since the on-site $U^{\rm w}$ is nevertheless the smaller, stronger screening by weighting at larger $q$ outweighs this excess. The agreement hides a different reference: disentanglement rescreens to $\tilde W=9.02\times10^{-20}$~J, whereas the true $W$ is $2.8975\times10^{-19}$~J.

\section*{Values computed for the example and the checks}
\begin{verbatim}
a = 2.50e-10 m, T = 300 K, eps_b = 4.0, alpha_d = 3.0e+20, alpha_s = 4.0e+19 1/m^2
t_s = 2.4033e-19 J (1.5000 eV)
t_d = 4.8065e-20 J (0.3000 eV)
V = 8.0109e-20 J (0.5000 eV)
k_B T = 4.1419e-21 J (0.0259 eV)
K = 2.3071e-19 J (1.4400 eV)
on-site bare v11 = 7.6827e-19 J (4.7952 eV)
mu (n=1.4) = -8.8672e-20 J (-0.5534 eV)
mu_dis (n=1.4) = -6.8445e-20 J (-0.4272 eV)
n=1.4, V=0.5 eV, qa=1.2; element order 11 22 33 12 13 23
v [1e-19 J]: 7.2042 3.5127 0.3661 4.5113 0.4003 0.0328
P [1e18/J]: -19.4596 -1.6119 -12.2624 -0.6819 9.1915 1.0917
chi_dd (dis) = -14.0805 e18/J
W11 = 5.3198e-20 J (0.3320 eV)
W11 of disentangled bands = 6.2305e-20 J (0.3889 eV)
P_r dis [1e18/J]: 0.0000 -1.5208 -10.0454 0.0000 0.0000 0.0000 | max eig 0.0000
U11 dis = 5.0776e-19 J (3.1692 eV)
  U11/(1-U11 Pd11) dis = 6.2305e-20 J (0.3889 eV)
P_r wgt [1e18/J]: -3.3117 -1.5397 -7.8473 -0.0941 2.5249 0.6364 | max eig -1.4480
U11 wgt = 2.0730e-19 J (1.2939 eV)
  U11/(1-U11 Pd11) wgt = 4.7683e-20 J (0.2976 eV)
P_r prj [1e18/J]: 0.0000 -1.6119 -12.2624 -0.6819 9.1915 1.0917 | max eig 4.9187
U11 prj = -1.5106e-18 J (-9.4285 eV)
  U11/(1-U11 Pd11) prj = 5.3198e-20 J (0.3320 eV)
1+P11 W11 = -0.0352
on-site, n=1.4: V[eV] mu W U_dis U_wgt U_prj [1e-19 J] min(1+P11W11)
 0.00 -0.6845 0.8397 4.8110 4.8110 4.8110 0.1055
   in eV: 0.5241 3.0028 3.0028 3.0028
 0.10 -0.6937 0.8456 4.8110 4.2505 5.2965 0.0954
   in eV: 0.5278 3.0028 2.6529 3.3058
 0.25 -0.7403 0.8442 4.8110 3.4270 7.0370 0.0558
   in eV: 0.5269 3.0028 2.1389 4.3921
 0.50 -0.8867 0.8335 4.8110 2.4831 nan -0.0801
   in eV: 0.5202 3.0028 1.5498 nan
max_q U_prj/v11 (n=1.4, V=0.5 eV) = 4182.9480
small V, qa=1.2: F+ = -1.1094e+19, F- = -7.4303e+11 1/J
U11(V=0) = 5.0776e-19 J (3.1692 eV)
U13(V=0) = 2.8197e-20 J (0.1760 eV)
C formula -3.8468e+37, numeric -3.8468e+37 1/J^2
dU_wgt/d|V| formula -9.8873, numeric -9.8872; prj even-shift ratio 4.0001
n=1.4: dn/dmu, g_dis, g_wgt, g_prj [1e18/J] = 16.61627 -1.33830 -3.06981 -2.53394
n=2.0: dn/dmu, g_dis, g_wgt, g_prj [1e18/J] = 0.00004 -1.32465 -0.00001 1.14916
gap (n=2) = 1.1942e-19 J (0.7454 eV)
n=2: u v^-1 u at qa=1e-4: 0.2190 e18/J, 1+P11W11 = -4.7014
n=2 on-site W = 2.8975e-19 J (1.8085 eV)
n=2 on-site W dis bands = 9.0187e-20 J (0.5629 eV)
n=2 on-site U_dis = 4.8250e-19 J (3.0115 eV)
n=2 on-site U_wgt = 4.6474e-19 J (2.9007 eV)
n=2 projector pole: qa = 0.39850, q = 1.5940e+09 1/m
n=2: 1 pole(s); 1+P11W11 near qa=pi: 0.1448
\end{verbatim}
